COMB EQUATION, CARRIER-ENVELOPE OFFSET AND FIXED POINT
Difference-frequency mid-infrared comb in GaSe

1. CONVENTIONS AND RESULT

A mode-locked laser holds one circulating pulse on a closed path of length L. Each turn sends a copy of the pulse through the output mirror. The copies then drive a GaSe crystal outside the laser.

Field: the real field is Re E(t), with E(t) a sum of terms exp(+iωt). A wave running along z is exp[i(ωt − kz)].

Carrier: ω_c = 2πν_c is a fixed reference frequency inside the emitted band.

Velocities: v_g and v_p are averages over the path. L/v_g is the total group delay and L/v_p the total phase delay at ω_c.

Full slip per turn: Ψ = ω_c L (1/v_g − 1/v_p).
Reduced slip: Δφ = Ψ − 2πK, with the integer K chosen so that 0 ≤ Δφ < 2π.

Perturbation: X is any one parameter of the laser, such as pump power or path length. A prime means d/dX at the working point. Δφ is taken away from the edges of its interval, so K stays constant under a small change of X and Δφ′ = Ψ′.

Crystal: GaSe enters as a model medium. Its response is assumed to be of second order, scalar and independent of time, with a real symmetric kernel R:

P(t) = ε₀ ∬ R(τ₁,τ₂) Re E(t−τ₁) Re E(t−τ₂) dτ₁ dτ₂.

Write Re E = (E + E*)/2. The products of E with E* form the difference-frequency part:

P_d(t) = (ε₀/2) ∬ R(τ₁,τ₂) E(t−τ₁) E*(t−τ₂) dτ₁ dτ₂.

To be derived, twice:

(R1) ν_n = n f_rep + f_ceo, with f_rep = v_g/L and f_ceo = f_rep Δφ/(2π).
(R2) 2ν_n − ν_2n = f_ceo.
(R3) The difference comb has lines d_p = p f_rep, with zero offset.
(R4) ν_n′ = (n − n_fix) f_rep′, with n_fix = −f_ceo′/f_rep′ and f_rep′ ≠ 0.
(R5) S_n = (n − n_fix)² S_rep for the source, and S_p = p² S_rep for the difference comb.

S_n, S_p and S_rep are the power spectral densities of the fluctuations of ν_n, d_p and f_rep. The point n_fix need not be an integer, nor lie inside the emitted band.


2. ROUTE A: COUNTING PULSES IN TIME

Idea: follow one pulse round the path, find what a full turn does to the field, and read the spectrum from that symmetry.

A1. Slip of one turn

Let the pulse at the output mirror be a(t) exp(iω_c t), with the envelope peak at t = 0. After one turn the envelope is late by L/v_g and the carrier crests are late by L/v_p:

a(t − L/v_g) exp[iω_c(t − L/v_p)].

Put T = L/v_g. At the new envelope peak, t = T, the carrier phase is

ω_c(L/v_g − L/v_p) = Ψ.

At the old peak it was 0. The carrier has therefore gained Ψ against the envelope. A phase is defined modulo 2π, so Δφ serves equally well.

A2. Symmetry of the train

Pulse number m is the first pulse, delayed by mT and turned in phase by mΔφ. The train is

E(t) = Σ_m a(t − mT) exp{i[ω_c(t − mT) + mΔφ]}, m over all integers.

Replace t by t + T and shift the summation index by one:

E(t + T) = exp(iΔφ) E(t).   (A)

One period reproduces the field up to a constant phase factor.

A3. Lines

Define G(t) = E(t) exp(−iΔφ t/T). By (A),

G(t + T) = E(t) exp(iΔφ) exp(−iΔφ t/T) exp(−iΔφ) = G(t).

G is periodic, so it has a Fourier series with frequencies n/T. Restore the factor that was removed:

E(t) = Σ_n c_n exp(iω_n t), ω_n = (2πn + Δφ)/T.

Divide by 2π and write f_rep = 1/T = v_g/L:

ν_n = n f_rep + f_rep Δφ/(2π).

This is (R1). The coefficients follow from the integral over one period. The sum over pulses turns that integral into one over the whole time axis:

c_n = (1/T) ∫ a(τ) exp[i(ω_c − ω_n)τ] dτ.

The pulse shape sets the strength of a line. Its position depends on T and Δφ alone.

A4. Doubling test of the offset

Square the field and compare it with the field itself. Let B(t) = E(t)² E*(t). By (A),

B(t + T) = exp(2iΔφ) exp(−iΔφ) B(t) = exp(iΔφ) B(t).

B obeys the same symmetry as E. Its frequencies are therefore q f_rep + f_ceo with integer q. The term made from line n twice and line 2n once has phase advance per period

2(2πn + Δφ) − (4πn + Δφ) = Δφ.

Its frequency is Δφ/(2πT), which is q = 0. Hence 2ν_n − ν_2n = f_ceo, which is (R2).

A5. Difference frequencies in GaSe

Insert (A) into P_d. The factor exp(iΔφ) from E meets exp(−iΔφ) from E*, whatever the delays τ₁ and τ₂:

P_d(t + T) = P_d(t).

The polarisation is strictly periodic and its frequencies are p f_rep. Linear, time-independent propagation out of the crystal changes amplitudes and phases of these lines and leaves their frequencies. This is (R3).

Zero offset means zero slip from pulse to pulse. It does not mean that the carrier phase under the envelope is zero: a constant phase added to every mid-infrared pulse leaves all d_p in place.

A6. Fixed point from timing against slip

Let X change by a small δX that is constant over a window of many periods. Then T changes by δT = T′δX and Δφ by δφ = Δφ′δX, while the envelope a keeps its shape.

Observe the train at the old line frequency ω_n: multiply by exp(−iω_n t) and integrate over each pulse. Pulse m arrives at time t_m with carrier phase φ_m and contributes

b_m = C exp[i(φ_m − ω_n t_m)], with C the same for all m.

From one pulse to the next the phase of b_m advances by

Δφ + δφ − ω_n(T + δT) = −2πn + δφ − ω_n δT.

The term −2πn has no effect. What remains is a steady drift, which is a shift of the line frequency. To first order in δX,

δν_n = (δφ − ω_n δT)/(2πT).

Two effects compete. Extra slip raises the line; later arrival lowers it, in proportion to its frequency. They cancel at

ν_fix = Δφ′/(2πT′).

With f_rep′ = −T′/T² the shift becomes

δν_n = f_rep′ [(ν_n − ν_fix)/f_rep] δX.

Define n_fix by ν_fix = n_fix f_rep + f_ceo. The bracket is then n − n_fix. Solving for n_fix gives

n_fix = TΔφ′/(2πT′) − Δφ/(2π).

Compare with the derivatives of f_ceo = Δφ/(2πT):

f_ceo′ = Δφ′/(2πT) − ΔφT′/(2πT²),
−f_ceo′/f_rep′ = f_ceo′ T²/T′ = TΔφ′/(2πT′) − Δφ/(2π).

The two expressions agree, which proves (R4).

A7. Noise

Let δX now vary slowly in time. Each window gives δν_n(t) = (n − n_fix) f_rep′ δX(t), while δf_rep(t) = f_rep′ δX(t). The first fluctuation is the second times a constant, and a power spectral density scales with the square of that constant:

S_n = (n − n_fix)² S_rep.

For the difference comb the slip has dropped out, so δφ is absent from the drift. At ω = 2πp f_rep,

δd_p = −p f_rep δT/T = p f_rep′ δX, hence S_p = p² S_rep.

This completes (R5).

A8. Values for a model laser

Assumed: L = 3 m, vacuum wavelength of the carrier 1550 nm, c/v_p = 1.45, c/v_g = 1.47.

f_rep = 67.98 MHz.
Ψ/(2π) = 38709.677, so K = 38709 and Δφ/(2π) = 0.677.
f_ceo = 46.1 MHz.

The difference comb of this laser has the same f_rep and the offset 0.


3. ROUTE B: PHASE CLOSURE, LINE BY LINE

Idea: no pulse is followed. Each line is a steady wave that must close on itself after one turn. The set of allowed frequencies is the comb, and its response to X follows by implicit differentiation.

B1. Closure

A steady wave of frequency ω returns after one turn with phase −Φ(ω), where Φ is the whole phase delay of the loop, mirrors and gain medium included. In steady state its amplitude returns unchanged, so the wave repeats itself if

Φ(ω) = 2πN, N an integer.

Assume that Φ is linear in ω over the emitted band. Value and slope at ω_c are the phase delay times ω_c and the group delay:

Φ(ω) = ω_c L/v_p + (ω − ω_c) L/v_g.

Collect the terms in ω, with T = L/v_g:

Φ(ω) = ωT − Ψ.

Thus −Ψ is the value of the straight line Φ when extended to ω = 0. The choice of ω_c inside the band does not affect it.

B2. Comb equation

Closure gives ω_N T = 2πN + Ψ = 2π(N + K) + Δφ. Rename n = N + K and divide by 2πT:

ν_n = n/T + Δφ/(2πT) = n f_rep + f_ceo.

This is (R1). The label N counts wavelengths of the line on the closed path; the label n is shifted so that the offset lies between 0 and f_rep.

The quantity Δφ, found here without pulses, is the slip of the total field. Superpose the lines with any amplitudes and wait for 1/f_rep. Line n advances by 2πn + Δφ, which is the common phase Δφ up to whole turns. The envelope repeats and the carrier has moved by Δφ.

B3. Doubling test

Insert the labels:

2ν_n − ν_2n = 2n f_rep + 2f_ceo − 2n f_rep − f_ceo = f_ceo.

This is (R2). Doubling a line doubles its offset, while line 2n carries the offset once. For the difference comb the same combination is 2d_p − d_2p = 0, so doubled line p falls on line 2p.

B4. Difference frequencies in GaSe

Insert E = Σ c_n exp(2πiν_n t) into P_d. The pair made of line n + p and the conjugate of line n oscillates at

ν_(n+p) − ν_n = p f_rep.

All pairs with the same p add up in one line:

P_d(t) = Σ_p D_p exp(2πi p f_rep t),
D_p = (ε₀/2) Σ_n χ(ω_(n+p), ω_n) c_(n+p) c_n*,
χ(ω, ω₁) = ∬ R(τ₁,τ₂) exp(−iωτ₁ + iω₁τ₂) dτ₁ dτ₂.

This is (R3). The crystal enters through χ, which weights the pairs and sets the strength D_p. It does not enter d_p.

B5. Fixed point from the loop phase

Let Φ depend on X through T and Ψ. A line keeps its integer N while X moves:

Φ(ω_N(X), X) = 2πN.

Differentiate with respect to X:

T ω_N′ + (ω_N T′ − Ψ′) = 0.

The bracket is the change of loop phase at fixed frequency. A line stands still where the loop phase does not respond to X:

ω_fix = Ψ′/T′.

Now turn to labels. The shift ν_n′ is linear in n. Its increase from one line to the next is the change of spacing, f_rep′. Its value extended to n = 0 is f_ceo′. So

ν_n′ = n f_rep′ + f_ceo′ = (n − n_fix) f_rep′, n_fix = −f_ceo′/f_rep′.

This is (R4). If f_rep′ = 0, no finite n_fix exists and all lines shift together by f_ceo′.

The fixed frequency does not depend on the labelling. Replace f_ceo by f_ceo + j f_rep and n by n − j, with integer j. Then n_fix becomes n_fix − j, and n_fix f_rep + f_ceo keeps its value.

B6. Example: uniform stretch

Take X = L, with v_g and v_p at ω_c held constant. Then T′ = 1/v_g and Ψ′ = ω_c(1/v_g − 1/v_p), so

ν_fix = ν_c(1 − v_g/v_p).

In labels this is N = 0, or n_fix = K. The loop phase is L times the linear wave number, and stretching has no effect where that wave number vanishes. For the assumed laser of A8, ν_fix = 2.63 THz, a point on the comb extended beyond the emitted band.

B7. Noise

Let X fluctuate so slowly that each line follows the closure condition at the momentary X. Then

δν_n = (n − n_fix) δf_rep and S_n = (n − n_fix)² S_rep.

Subtract the shifts of the parents n + p and n:

δd_p = [(n + p − n_fix) − (n − n_fix)] δf_rep = p δf_rep.

Thus S_p = p² S_rep, and (R5) is complete. The fixed point of the source cancels. The difference comb has its own fixed point at p = 0, that is, at zero frequency.

With several uncorrelated perturbations X_j, each has its own fixed point n_j and its own part S_rep,j of the spacing noise. The source lines obey

S_n = Σ_j (n − n_j)² S_rep,j.

The difference comb needs no such sum: d_p = p f_rep gives S_p = p² S_rep with the total S_rep.

B8. Values: a quiet source with a less quiet difference comb

Keep the laser of A8 and let X be the pump power. Assumed: f_rep rises by 2 Hz per mW, f_ceo falls by 5.6 MHz per mW, and the slow pump fluctuation is 0.01 mW rms. The source spectrum is assumed to contain both parent lines used below.

n_fix = 2.80 × 10⁶, at ν_fix = 190.3 THz.
Spacing fluctuation: 0.0200 Hz rms.

Upper parent: the line nearest the carrier, n = 2.85 × 10⁶. Its fluctuation is 0.903 kHz rms.
Mid-infrared line: the one nearest an assumed target of 30 THz, p = 441305.
Lower parent: n = 2.40 × 10⁶. Its fluctuation is 7.92 kHz rms.
Mid-infrared fluctuation: 8.83 kHz rms.

The parents lie on opposite sides of n_fix and move in opposite directions, so their rms values add in the difference. The mid-infrared line has 95.5 times the noise density S of the upper parent, although it has no offset to fluctuate. In this model, removing f_ceo has also removed the compensation between f_ceo and n f_rep that kept the upper parent quiet.

The remaining lever is f_rep. Holding it constant holds every line of the difference comb, since d_p = p f_rep has no other variable.


4. WHAT EACH ROUTE ASSUMES

Common to both
– One closed path, and one parameter X unless a sum over X_j is written.
– Small changes of X, with Δφ away from the edges of its interval and f_rep′ ≠ 0 for a finite n_fix.
– A time-independent second-order response of the GaSe model, driven by E and E* of the same source, with constant delays between them.

Route A
– Successive pulses are copies of one another, apart from a delay T and a phase Δφ. The Fourier series rests on this for an unlimited train.
– The envelope travels at v_g without changing shape, and the crests travel at v_p.
– For A6 and A7: X is constant over windows of many periods and leaves the envelope shape alone. Each pulse can be integrated separately, so pulses do not overlap, nor do their responses in the crystal.
– Nothing is assumed about individual modes of the cavity. The lines are a consequence of (A).

Route B
– Each line is a steady wave that returns with unchanged amplitude and with phase 2πN.
– The loop phase Φ, with all contributions of gain and mirrors, is linear in ω over the emitted band. Equal spacing rests on this.
– For B5 and B7: N is conserved while X moves, and the lines follow the momentary closure condition.
– Nothing is assumed about the relative phases of the lines. A short pulse is not required for (R1) to (R5).

Where the routes meet
Repetition of the pulse in route A does the work of linear loop phase in route B. Both give the same T and Ψ, and through them the same fixed frequency Ψ′/(2πT′).